# Why Thermal Expansion Does Not Explain the NV Splitting's Temperature Shift: a numerical check

```python
"""
Result under test: for a spin defect in a cubic crystal free to expand,
    (dD/dT)_P = (dD/dT)_V - beta * B * (dD/dP)_T
D: zero-field splitting, V: crystal volume, T: temperature, P: pressure,
beta: volume expansivity (3 * linear alpha), B: isothermal bulk modulus.
For the NV centre in diamond the last term is only part of the measured
slope; the fixed-volume term is vibrational. Material inputs are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

kB = const.k / const.e                       # eV/K
GPA = const.e * 1e30 / 1e9                   # GPa in one eV/angstrom^3


def occupation(energy, T):
    return 1.0 / np.expm1(energy / (kB * T))


def occupation_slope(energy, T):
    n = occupation(energy, T)
    return n * (n + 1) * energy / (kB * T**2)


def close(value, reference, rel):
    return abs(value - reference) <= rel * abs(reference)


# ---------- inputs of the worked example ----------
T0 = 300.0                # K
total_slope = -74.0       # kHz/K, measured slope named in the topic
pressure_coeff = 15.0     # MHz/GPa
C11, C12 = 1080.0, 120.0  # GPa
alpha = 1.0e-6            # 1/K, linear
D_room = 2870.0           # MHz
E_phonon = 0.070          # eV, assumed effective phonon coupled to the spin
E_phonon_high = 0.100     # eV, alternative choice
E_lattice = 0.120         # eV, Einstein energy for the host expansion
gruneisen = 1.0
E_electronic = 0.4        # eV, rough lowest electronic excitation

# ---------- test: hydrostatic load on a cubic crystal ----------
stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
strain = np.linalg.solve(stiffness, -np.ones(3))          # for 1 GPa
assert np.ptp(strain) < 1e-12 * abs(strain[0])
bulk = -1.0 / strain.sum()
assert close((C11 + 2 * C12) / 3, bulk, 1e-12)
uniaxial = np.linalg.solve(stiffness, np.array([-1.0, 0.0, 0.0]))
assert np.ptp(uniaxial) > 0.5 * abs(uniaxial[0])          # not isotropic

# ---------- test: quasi-harmonic crystal, solved for its volume ----------
V_ref = 5.67              # angstrom^3 per atom
B_static = bulk / GPA     # eV/angstrom^3
model_static = -6600.0    # MHz, static dD/dlnV of the model
model_c = -80.0           # MHz per quantum in the model


def free_energy(V, T):
    w = E_lattice * (V / V_ref)**(-gruneisen)
    static = 0.5 * B_static * V_ref * np.log(V / V_ref)**2
    return static + 3 * (w / 2 + kB * T * np.log1p(-np.exp(-w / (kB * T))))


def pressure(V, T):
    w = E_lattice * (V / V_ref)**(-gruneisen)
    static = -B_static * V_ref / V * np.log(V / V_ref)
    return static + 3 * gruneisen * w * (occupation(w, T) + 0.5) / V


def volume(P, T):
    return brentq(lambda V: pressure(V, T) - P, 0.9 * V_ref, 1.1 * V_ref,
                  xtol=1e-14, rtol=1e-14)


def vibrational_D(V, T, c):
    # quadratic coupling: the amplitude per quantum varies as 1/frequency
    scale = (V / V_ref)**(-gruneisen)
    return c / scale * (occupation(E_phonon * scale, T) + 0.5)


def splitting(V, T, c):
    return 2900 + model_static * np.log(V / V_ref) + vibrational_D(V, T, c)


V_test, dV = 0.99 * V_ref, 1e-4 * V_ref
numeric_P = -(free_energy(V_test + dV, T0)
              - free_energy(V_test - dV, T0)) / (2 * dV)
assert close(pressure(V_test, T0), numeric_P, 1e-5)

hT, hP = 1.0, 0.1 / GPA
V_eq = volume(0.0, T0)


def model_beta(T):
    return (volume(0.0, T + hT) - volume(0.0, T - hT)) / (
        2 * hT * volume(0.0, T))


beta_m = model_beta(T0)
dV = 1e-4 * V_eq
bulk_m = -V_eq * (pressure(V_eq + dV, T0)
                  - pressure(V_eq - dV, T0)) / (2 * dV)


def model_slopes(c):
    isobaric = (splitting(volume(0.0, T0 + hT), T0 + hT, c)
                - splitting(volume(0.0, T0 - hT), T0 - hT, c)) / (2 * hT)
    fixed_V = (splitting(V_eq, T0 + hT, c)
               - splitting(V_eq, T0 - hT, c)) / (2 * hT)
    dD_dP = (splitting(volume(hP, T0), T0, c)
             - splitting(volume(-hP, T0), T0, c)) / (2 * hP)
    return 1e3 * isobaric, 1e3 * fixed_V, -1e3 * beta_m * bulk_m * dD_dP


m_total, m_fixed, m_expansion = model_slopes(model_c)
assert close(m_fixed + m_expansion, m_total, 1e-3)
assert abs(m_expansion) < 0.6 * abs(m_total)     # expansion alone fails here
off_total, off_fixed, off_expansion = model_slopes(0.0)
assert abs(off_fixed) < 1e-9
assert close(off_expansion, off_total, 1e-3)     # and suffices without coupling

# expansivity follows the occupation slope of the host phonon
ratio_beta = model_beta(350.0) / beta_m
ratio_n = occupation_slope(E_lattice, 350.0) / occupation_slope(E_lattice, T0)
assert close(ratio_n, ratio_beta, 0.02)          # slight volume drift allowed


# adiabatic modulus: entropy is constant when T varies as V**(-gruneisen)
def entropy(V, T):
    return -(free_energy(V, T + 0.05) - free_energy(V, T - 0.05)) / 0.1


def adiabat(V):
    return T0 * (V / V_eq)**(-gruneisen)


assert close(entropy(1.01 * V_eq, adiabat(1.01 * V_eq)),
             entropy(V_eq, T0), 1e-5)
bulk_S = -V_eq * (pressure(V_eq + dV, adiabat(V_eq + dV))
                  - pressure(V_eq - dV, adiabat(V_eq - dV))) / (2 * dV)
assert close(beta_m * gruneisen * T0, bulk_S / bulk_m - 1, 0.01)

# ---------- test: one anharmonic mode in a cell of fixed volume ----------
# energies in units of the phonon energy, q dimensionless
cubic, lin, quad = 0.01, 10.0, -0.5
size = 80
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
q = (lower + lower.T) / np.sqrt(2)
q2 = q @ q
H = np.diag(np.arange(size) + 0.5) + cubic * q2 @ q + cubic**2 * q2 @ q2
levels, states = np.linalg.eigh(H)
q_diag = np.einsum('ij,ik,kj->j', states, q, states)
q2_diag = np.einsum('ij,ik,kj->j', states, q2, states)


def thermal(values, T):
    weight = np.exp(-(levels - levels[0]) * E_phonon / (kB * T))
    return (weight * values).sum() / weight.sum()


n_room = occupation(E_phonon, T0)
mean_q = thermal(q_diag, T0)
assert close(-3 * cubic * (n_room + 0.5), mean_q, 0.02)
mode_D = lin * q_diag + quad * q2_diag
mode_slope = (thermal(mode_D, T0 + 1) - thermal(mode_D, T0 - 1)) / 2
mode_formula = (quad - 3 * cubic * lin) * occupation_slope(E_phonon, T0)
assert close(mode_formula, mode_slope, 0.02)     # next order in the cubic term

# ---------- worked example ----------
beta = 3 * alpha
hold_pressure = beta * bulk * 1e3                         # MPa/K
expansion = -beta * bulk * pressure_coeff * 1e3           # kHz/K
remainder = total_slope - expansion
alpha_needed = -total_slope * 1e-3 / (3 * bulk * pressure_coeff)
worst = expansion * 1.1**3
assert abs(worst) < 0.5 * abs(total_slope)
dn_dT = occupation_slope(E_phonon, T0)
amplitude = remainder * 1e-3 / dn_dT                      # MHz per quantum
amplitude_high = remainder * 1e-3 / occupation_slope(E_phonon_high, T0)

# ---------- neglected effects ----------
rise = 10.0


def curved_shift(slope, energy):
    change = occupation(energy, T0 + rise) - occupation(energy, T0)
    return slope * change / occupation_slope(energy, T0)


extra_exp = curved_shift(expansion, E_lattice) - expansion * rise
extra_vib = curved_shift(remainder, E_phonon) - remainder * rise
adiabatic = beta * gruneisen * T0
x = E_phonon / (kB * T0)
vib_volume = gruneisen * amplitude * (n_room + 0.5 + x * n_room * (n_room + 1))
step = 1e-4
numeric_vib = (vibrational_D(V_ref * (1 + step), T0, amplitude)
               - vibrational_D(V_ref * (1 - step), T0, amplitude)) / (2 * step)
assert close(vib_volume, numeric_vib, 1e-5)
volume_slope = -bulk * pressure_coeff                     # MHz per unit lnV
population = 2 / 3 * np.exp(-E_electronic / (kB * T0))
electronic = population * E_electronic / (kB * T0**2) * D_room * 1e3
assert electronic < 0.01 * abs(remainder)

print(f"Temperature: {T0:.0f} K")
print(f"Measured total slope: {total_slope:.0f} kHz/K")
print(f"Pressure coefficient (rough): {pressure_coeff:.0f} MHz/GPa")
print(f"C11, C12 (rough): {C11:.0f}, {C12:.0f} GPa")
print(f"Bulk modulus: {bulk:.0f} GPa")
print(f"Linear expansivity (rough): {alpha:.1e} 1/K")
print(f"Volume expansivity: {beta:.1e} 1/K")
print(f"dD/dlnV: {volume_slope:.0f} MHz")
print(f"Pressure rise that holds V: {hold_pressure:.2f} MPa/K")
print(f"Expansion slope: {expansion:.1f} kHz/K")
print(f"Fixed-volume slope: {remainder:.1f} kHz/K")
print(f"Expansion share: {100 * expansion / total_slope:.1f} %")
print(f"Fixed-volume share: {100 * remainder / total_slope:.1f} %")
print(f"Linear expansivity needed: {alpha_needed:.2e} 1/K")
print(f"Needed / actual expansivity: {alpha_needed / alpha:.2f}")
print(f"Expansion slope, three inputs +10%: {worst:.1f} kHz/K")
print(f"Heating step: {rise:.0f} K")
print(f"Linear shift, total: {total_slope * rise:.0f} kHz")
print(f"Linear shift, expansion: {expansion * rise:.0f} kHz")
print(f"Linear shift, fixed volume: {remainder * rise:.0f} kHz")
print(f"Assumed phonon energy: {1e3 * E_phonon:.0f} meV")
print(f"Occupation n: {n_room:.4f}")
print(f"dn/dT: {dn_dT:.3e} 1/K")
print(f"Fitted amplitude c: {amplitude:.1f} MHz per quantum")
print(f"Alternative phonon energy: {1e3 * E_phonon_high:.0f} meV")
print(f"Fitted c, alternative: {amplitude_high:.1f} MHz per quantum")
print(f"Host Einstein energy (rough): {1e3 * E_lattice:.0f} meV")
print(f"Curvature over step, expansion: {extra_exp:.1f} kHz")
print(f"Curvature over step, fixed volume: {extra_vib:.1f} kHz")
print(f"Grueneisen parameter (rough): {gruneisen:.1f}")
print(f"Adiabatic excess of B: {100 * adiabatic:.2f} %")
print(f"Vibrational part of dD/dlnV (purely quadratic coupling): {vib_volume:.1f} MHz")
print(f"Its share of dD/dlnV: {100 * vib_volume / volume_slope:.2f} %")
print(f"Lowest electronic excitation (rough): {E_electronic:.1f} eV")
print(f"Splitting D used in bound (rough): {D_room:.0f} MHz")
print(f"Electronic population: {population:.1e}")
print(f"Electronic bound on slope: {electronic:.3f} kHz/K")
print(f"Model crystal, volume expansivity: {beta_m:.2e} 1/K")
print(f"Model crystal, bulk modulus: {bulk_m * GPA:.0f} GPa")
print(f"Model crystal, direct isobaric slope: {m_total:.2f} kHz/K")
print(f"Model crystal, fixed-volume slope: {m_fixed:.2f} kHz/K")
print(f"Model crystal, expansion slope: {m_expansion:.2f} kHz/K")
print(f"Model, coupling off, isobaric slope: {off_total:.2f} kHz/K")
print(f"Model, coupling off, expansion slope: {off_expansion:.2f} kHz/K")
print(f"Oscillator, cubic coefficient: {cubic:.2f} phonon energies")
print(f"Oscillator, mean q from diagonalization: {mean_q:.5f}")
print(f"Oscillator, mean q from formula: {-3 * cubic * (n_room + 0.5):.5f}")
print(f"Oscillator, D slope, diagonalization: {mode_slope:.4e} 1/K")
print(f"Oscillator, D slope, formula: {mode_formula:.4e} 1/K")
print("finished without a failed check")
```

Running it gives:

```
Temperature: 300 K
Measured total slope: -74 kHz/K
Pressure coefficient (rough): 15 MHz/GPa
C11, C12 (rough): 1080, 120 GPa
Bulk modulus: 440 GPa
Linear expansivity (rough): 1.0e-06 1/K
Volume expansivity: 3.0e-06 1/K
dD/dlnV: -6600 MHz
Pressure rise that holds V: 1.32 MPa/K
Expansion slope: -19.8 kHz/K
Fixed-volume slope: -54.2 kHz/K
Expansion share: 26.8 %
Fixed-volume share: 73.2 %
Linear expansivity needed: 3.74e-06 1/K
Needed / actual expansivity: 3.74
Expansion slope, three inputs +10%: -26.4 kHz/K
Heating step: 10 K
Linear shift, total: -740 kHz
Linear shift, expansion: -198 kHz
Linear shift, fixed volume: -542 kHz
Assumed phonon energy: 70 meV
Occupation n: 0.0715
dn/dT: 6.910e-04 1/K
Fitted amplitude c: -78.4 MHz per quantum
Alternative phonon energy: 100 meV
Fitted c, alternative: -192.8 MHz per quantum
Host Einstein energy (rough): 120 meV
Curvature over step, expansion: -9.0 kHz
Curvature over step, fixed volume: -9.7 kHz
Grueneisen parameter (rough): 1.0
Adiabatic excess of B: 0.09 %
Vibrational part of dD/dlnV (purely quadratic coupling): -61.1 MHz
Its share of dD/dlnV: 0.93 %
Lowest electronic excitation (rough): 0.4 eV
Splitting D used in bound (rough): 2870 MHz
Electronic population: 1.3e-07
Electronic bound on slope: 0.019 kHz/K
Model crystal, volume expansivity: 3.59e-06 1/K
Model crystal, bulk modulus: 439 GPa
Model crystal, direct isobaric slope: -81.23 kHz/K
Model crystal, fixed-volume slope: -57.30 kHz/K
Model crystal, expansion slope: -23.93 kHz/K
Model, coupling off, isobaric slope: -23.70 kHz/K
Model, coupling off, expansion slope: -23.70 kHz/K
Oscillator, cubic coefficient: 0.01 phonon energies
Oscillator, mean q from diagonalization: -0.01715
Oscillator, mean q from formula: -0.01714
Oscillator, D slope, diagonalization: -5.5454e-04 1/K
Oscillator, D slope, formula: -5.5280e-04 1/K
finished without a failed check
```
